# Injection Velocity and the Three-Halves Current Law of a Ballistic Channel: a program that tests the result

```python
"""Ballistic injection in a two-dimensional channel at zero temperature.

Result under test: if only the source fills states at the barrier top, then
    v_inj = 4/(3 pi) * v_F,   v_F = hbar*k_F/m,   k_F = sqrt(8 pi n/g),
and the current per width J = e*n*v_inj grows as n**(3/2).
n: sheet density at the barrier top; g: spin times valley degeneracy;
m: effective mass; E_F: source chemical potential above the barrier top.
Internal units: eV, nm, s. Particle flux per width is in 1/(nm s).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

HBAR = sc.hbar / sc.e                              # eV s
HB2_ME = sc.hbar**2 / sc.m_e / sc.e * 1e18         # eV nm^2
KB = sc.k / sc.e                                   # eV/K
G = 2

# Rough typical values for an InGaAs quantum-well transistor
MASS = 0.045            # electron masses
DENSITY = 0.01          # nm^-2, equal to 1e12 cm^-2
V_DRAIN = 0.5           # V
CHANNEL = 30.0          # nm
WELL = 10.0             # nm
WALL = 0.5              # eV
ALPHA = 1.2             # 1/eV, nonparabolicity
MOBILITY = 1.0          # m^2/(V s), equal to 1e4 cm^2/(V s)
GAP = 0.74              # eV
SOURCE_DROP = 0.10      # eV, source band edge below the barrier top
HB2_M = HB2_ME / MASS
FACTOR = 4 / (3 * np.pi)


def fermi_wavevector(n):
    return np.sqrt(8 * np.pi * n / G)


def injection_velocity(n):
    return FACTOR * HB2_M * fermi_wavevector(n) / HBAR


def to_ma_per_um(flux):
    return sc.e * flux * 1e6


def grid_sums(mu_source, mu_drain, mass_x=MASS, mass_y=MASS, cells=2000):
    """Density and flux by explicit summation over occupied k cells."""
    top = max(mu_source, mu_drain)
    lim_x = 1.01 * np.sqrt(2 * mass_x * top / HB2_ME)
    lim_y = 1.01 * np.sqrt(2 * mass_y * top / HB2_ME)
    mid = (np.arange(cells) + 0.5) / cells * 2 - 1
    kx, ky = lim_x * mid[:, None], lim_y * mid[None, :]
    energy = HB2_ME / 2 * (kx**2 / mass_x + ky**2 / mass_y)
    filled = energy < np.where(kx > 0, mu_source, mu_drain)
    cell = G * (2 * lim_x / cells) * (2 * lim_y / cells) / (4 * np.pi**2)
    per_kx = filled.sum(axis=1)
    speed = HB2_ME * kx[:, 0] / (mass_x * HBAR)
    return cell * per_kx.sum(), cell * (per_kx * speed).sum()


def barrier_run(width, mu, step=0.1, nodes=800):
    """Density and flux at a smooth barrier top from scattering states.

    The top is at x=0 and energy 0. Only source-incident states are filled.
    Returns density, flux, tunnelling share and reflected share of the flux.
    """
    drain_drop = SOURCE_DROP + V_DRAIN
    width_d = width * np.sqrt(drain_drop / SOURCE_DROP)  # equal curvature
    left, right = int(8 * width / step), int(8 * width_d / step)
    x = np.arange(-left, right + 1) * step
    pot = np.where(x < 0, -SOURCE_DROP * np.tanh(x / width)**2,
                   -drain_drop * np.tanh(x / width_d)**2)
    hop = HB2_M / (2 * step**2)
    k_max = np.sqrt(2 * (mu + SOURCE_DROP) / HB2_M)
    z, weight = np.polynomial.legendre.leggauss(nodes)
    phi, weight = (z + 1) * np.pi / 4, weight * np.pi / 4
    energy = HB2_M * (k_max * np.sin(phi))**2 / 2 - SOURCE_DROP
    th_s = np.arccos(1 - (energy + SOURCE_DROP) / (2 * hop))
    th_d = np.arccos(1 - (energy + drain_drop) / (2 * hop))
    after = np.ones(nodes, dtype=complex)          # outgoing wave in drain
    here = np.exp(-1j * th_d)
    at_top = None
    for j in range(len(x) - 2, 0, -1):
        if j == left:
            at_top = here.copy()
        before = (2 + (pot[j] - energy) / hop) * here - after
        after, here = here, before
    incident = (after - here * np.exp(-1j * th_s)) / (2j * np.sin(th_s))
    trans = np.sin(th_d) / (np.sin(th_s) * np.abs(incident)**2)
    # integration over source kx; the ky range is 2*k_max*cos(phi)
    states = G / (4 * np.pi**2) * weight * 2 * (k_max * np.cos(phi))**2
    speed = HB2_M * np.sin(th_s) / (step * HBAR)
    density = np.sum(states * np.abs(at_top / incident)**2)
    flux = np.sum(states * speed * trans)
    over = energy > 0
    tunnel = np.sum((states * speed * trans)[~over]) / flux
    reflect = np.sum((states * speed * (1 - trans))[over]) / flux
    return density, flux, tunnel, reflect


def warm_injection(temperature):
    """Chemical potential/kT, density and mean velocity, source filled."""
    kt = KB * temperature
    eta = np.log(np.expm1(4 * np.pi * HB2_M * DENSITY / (G * kt)))
    k = np.linspace(0, np.sqrt(2 * (e_f + 40 * kt) / HB2_M), 40001)
    occ = expit(eta - HB2_M * k**2 / (2 * kt))
    density = G / (4 * np.pi) * trapezoid(k * occ, k)
    flux = G / (2 * np.pi**2) * trapezoid(k**2 * occ, k) * HB2_M / HBAR
    return eta, density, flux / density


k_f = fermi_wavevector(DENSITY)
e_f = HB2_M * k_f**2 / 2
v_f = HB2_M * k_f / HBAR
v_inj = injection_velocity(DENSITY)
flux_sat = DENSITY * v_inj
assert V_DRAIN > e_f

# Explicit k-space sums
n_grid, flux_grid = grid_sums(e_f, e_f - V_DRAIN)
ratio_grid = flux_grid / n_grid / v_f
assert abs(n_grid / DENSITY - 1) < 1e-3
assert abs(ratio_grid / FACTOR - 1) < 1e-3

# Equilibrium channel of the same density: a full disc, half the energy
n_eq, flux_eq = grid_sums(e_f / 2, e_f / 2)
v_f_eq = np.sqrt(HB2_M * e_f) / HBAR
assert abs(n_eq / DENSITY - 1) < 1e-3
assert abs(flux_eq) < 1e-9 * flux_sat
ratio_eq = flux_grid / n_grid / v_f_eq
assert abs(ratio_eq / (4 * np.sqrt(2) / (3 * np.pi)) - 1) < 1e-3

# Drain bias at half its saturation value, density held fixed
n_half, flux_half = grid_sums(0.75 * e_f, 0.25 * e_f)
partial = 0.75**1.5 - 0.25**1.5
assert abs(n_half / DENSITY - 1) < 1e-3
assert abs(flux_half / flux_sat / partial - 1) < 2e-3

# Unequal masses along and across the current
n_an, flux_an = grid_sums(e_f, -1.0, MASS, 4 * MASS)
ratio_an = flux_an / n_an / np.sqrt(2 * e_f * HB2_M / HBAR**2)
n_an_formula = G * np.sqrt(MASS * 4 * MASS) * e_f / (4 * np.pi * HB2_ME)
assert abs(n_an / n_an_formula - 1) < 1e-3
assert abs(ratio_an / FACTOR - 1) < 1e-3

# Current as a sum over discrete transverse modes of a wide strip
strip = 5000.0
k_mode = 2 * np.pi * np.arange(-2000, 2001) / strip
above = e_f - HB2_M * k_mode**2 / 2
open_modes = above > 0
flux_modes = G * above[open_modes].sum() / (2 * np.pi * HBAR * strip)
assert abs(flux_modes / flux_sat - 1) < 1e-3

# Scattering states: prefactor and exponent without assuming a half disc
runs = {w: barrier_run(w, e_f) for w in (10.0, 20.0, 40.0, 80.0)}
wave_ratio = {w: r[1] / r[0] / (HB2_M * fermi_wavevector(r[0]) / HBAR)
              for w, r in runs.items()}
assert abs(wave_ratio[80.0] / FACTOR - 1) < 3e-3
assert abs(runs[80.0][0] / DENSITY - 1) < 5e-3
low = barrier_run(80.0, e_f / 2)
exponent = (np.log(runs[80.0][1] / low[1]) / np.log(runs[80.0][0] / low[0]))
assert abs(exponent - 1.5) < 6e-3
fine = barrier_run(10.0, e_f, step=0.05)
fine_ratio = fine[1] / fine[0] / (HB2_M * fermi_wavevector(fine[0]) / HBAR)
step_shift = fine_ratio / wave_ratio[10.0] - 1
assert abs(step_shift) < 2e-3

# Temperature
_, n_cold, v_cold = warm_injection(4.0)
assert abs(n_cold / DENSITY - 1) < 1e-3 and abs(v_cold / v_inj - 1) < 1e-3
eta, n_warm, v_warm = warm_injection(300.0)
assert abs(n_warm / DENSITY - 1) < 1e-3

# Nonparabolic band E(1+alpha*E)=hbar^2 k^2/2m at the same density
k = np.linspace(0, k_f, 20001)
root = np.sqrt(1 + 2 * ALPHA * HB2_M * k**2)
v_nonpar = 4 / (np.pi * k_f**2) * trapezoid(k**2 * HB2_M / HBAR / root, k)
assert v_nonpar < v_inj


def subband_gap(dz):
    """Gap between the two lowest levels of the finite well, parabolic band."""
    z = np.arange(-20, 20 + dz / 2, dz)
    hop = HB2_M / (2 * dz**2)
    # a point exactly on an interface gets half the wall height
    edge = np.clip((np.abs(z) - WELL / 2) / dz + 0.5, 0, 1)
    levels = eigh_tridiagonal(2 * hop + WALL * edge,
                              -hop * np.ones(len(z) - 1),
                              eigvals_only=True, select='i',
                              select_range=(0, 1))
    return levels[1] - levels[0]


gap12 = subband_gap(0.05)
gap12_shift = gap12 - subband_gap(0.1)
assert gap12 > e_f and abs(gap12_shift) < 1e-3
kt = KB * 300
second = np.log1p(np.exp(eta - gap12 / kt)) / np.log1p(np.exp(eta))

# Collisions: without acceleration the flux-weighted mean path through the
# channel is (pi/2)*length. It is compared with the free path of the fastest
# electrons; at constant tau the slower ones have a shorter free path.
tau = MOBILITY * MASS * sc.m_e / sc.e
free_path = v_f * tau
collisions = np.pi / 2 * CHANNEL / free_path
drain_energy = e_f + SOURCE_DROP + V_DRAIN
source_density = G * (e_f + SOURCE_DROP) / (2 * np.pi * HB2_M)
assert source_density > 2 * DENSITY

print("INPUTS (rough typical values, InGaAs regime)")
print(f"effective mass: {MASS} m_e; degeneracy g: {G}")
print(f"density at barrier top: {DENSITY*1e14:.2e} cm^-2")
print(f"drain bias: {V_DRAIN} V; channel length: {CHANNEL} nm")
print(f"well width: {WELL} nm; wall height: {WALL} eV")
print(f"nonparabolicity: {ALPHA} 1/eV; band gap: {GAP} eV")
print(f"mobility: {MOBILITY*1e4:.0f} cm^2/(V s)")
print(f"source band edge below barrier top: {SOURCE_DROP} eV")
print("MAIN RESULT")
print(f"4/(3 pi): {FACTOR:.5f}")
print(f"k_F: {k_f:.4f} 1/nm")
print(f"E_F above barrier top = saturation bias: {e_f*1e3:.1f} meV")
print(f"v_F: {v_f*1e-7:.3e} cm/s")
print(f"v_inj: {v_inj*1e-7:.3e} cm/s = {v_inj*1e-9:.3e} m/s")
print(f"current per width: {to_ma_per_um(flux_sat):.4f} mA/um")
half = DENSITY / 2
j_half = to_ma_per_um(half * injection_velocity(half))
print(f"current per width at half the density: {j_half:.4f} mA/um")
print("CHECKS")
print(f"v_inj/v_F from k grid: {ratio_grid:.5f}")
print(f"v_inj/equilibrium v_F from k grid: {ratio_eq:.4f}")
print(f"J/J_sat at half saturation bias, k grid: {flux_half/flux_sat:.4f}")
print(f"J/J_sat at half saturation bias, formula: {partial:.4f}")
print(f"v_inj/v_F,x with m_y = 4 m_x, k grid: {ratio_an:.5f}")
print(f"open modes in a {strip/1000:.0f} um strip: {open_modes.sum()}")
print(f"current from mode sum: {to_ma_per_um(flux_modes):.4f} mA/um")
for w, value in wave_ratio.items():
    print(f"v_inj/v_F, scattering states, barrier scale {w:.0f} nm: {value:.4f}")
print(f"exponent of J against n, scattering, 80 nm: {exponent:.4f}")
print(f"relative shift on halving the step, 10 nm: {step_shift:.1e}")
print("NEGLECTED EFFECTS")
print(f"tunnelling share of current, 10 nm: {100*runs[10.0][2]:.0f} %")
print(f"reflected over barrier / current, 10 nm: {100*runs[10.0][3]:.0f} %")
print(f"v_inj at 300 K, same density: {v_warm*1e-7:.3e} cm/s")
print(f"change of v_inj at 300 K: {100*(v_warm/v_inj-1):+.1f} %")
print(f"v_inj with nonparabolic band: {v_nonpar*1e-7:.3e} cm/s")
print(f"change from nonparabolicity: {100*(v_nonpar/v_inj-1):+.1f} %")
print(f"second subband above first, parabolic band: {gap12*1e3:.0f} meV")
print(f"its shift on halving the mesh: {gap12_shift*1e3:.2f} meV")
print(f"second/first subband density at 300 K, parabolic: {100*second:.1f} %")
print(f"mean free path at v_F from mobility: {free_path:.0f} nm")
print(f"mean path / free path at v_F, no acceleration: {collisions:.2f}")
print(f"largest kinetic energy at drain: {drain_energy:.3f} eV")
print(f"source sheet density, first subband only: {source_density*1e14:.2e} cm^-2")
print(f"least source density needed: {2*DENSITY*1e14:.2e} cm^-2")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values, InGaAs regime)
effective mass: 0.045 m_e; degeneracy g: 2
density at barrier top: 1.00e+12 cm^-2
drain bias: 0.5 V; channel length: 30.0 nm
well width: 10.0 nm; wall height: 0.5 eV
nonparabolicity: 1.2 1/eV; band gap: 0.74 eV
mobility: 10000 cm^2/(V s)
source band edge below barrier top: 0.1 eV
MAIN RESULT
4/(3 pi): 0.42441
k_F: 0.3545 1/nm
E_F above barrier top = saturation bias: 106.4 meV
v_F: 9.120e+07 cm/s
v_inj: 3.871e+07 cm/s = 3.871e+05 m/s
current per width: 0.6201 mA/um
current per width at half the density: 0.2192 mA/um
CHECKS
v_inj/v_F from k grid: 0.42441
v_inj/equilibrium v_F from k grid: 0.6002
J/J_sat at half saturation bias, k grid: 0.5245
J/J_sat at half saturation bias, formula: 0.5245
v_inj/v_F,x with m_y = 4 m_x, k grid: 0.42441
open modes in a 5 um strip: 565
current from mode sum: 0.6201 mA/um
v_inj/v_F, scattering states, barrier scale 10 nm: 0.4288
v_inj/v_F, scattering states, barrier scale 20 nm: 0.4247
v_inj/v_F, scattering states, barrier scale 40 nm: 0.4242
v_inj/v_F, scattering states, barrier scale 80 nm: 0.4243
exponent of J against n, scattering, 80 nm: 1.4994
relative shift on halving the step, 10 nm: -9.0e-06
NEGLECTED EFFECTS
tunnelling share of current, 10 nm: 10 %
reflected over barrier / current, 10 nm: 8 %
v_inj at 300 K, same density: 4.147e+07 cm/s
change of v_inj at 300 K: +7.1 %
v_inj with nonparabolic band: 3.400e+07 cm/s
change from nonparabolicity: -12.2 %
second subband above first, parabolic band: 151 meV
its shift on halving the mesh: -0.00 meV
second/first subband density at 300 K, parabolic: 3.9 %
mean free path at v_F from mobility: 233 nm
mean path / free path at v_F, no acceleration: 0.20
largest kinetic energy at drain: 0.706 eV
source sheet density, first subband only: 3.88e+12 cm^-2
least source density needed: 2.00e+12 cm^-2
finished without a failed check
```
